**Confinement shifts the threshold of a double-gate film but leaves its ideal swing unchanged**

For a long undoped film with equal gates driven together and few electrons, the threshold shift is ΔV = −(kT/e) ln Σ w_v F(t/λ_v), while the swing stays at ln10·kT/e. Here t is the film thickness, λ_v the thermal length for the mass of valley v across the film, w_v the share of such valleys, and F the quantum-to-classical density ratio of one valley. The program asserts that this shift agrees with self-consistent Schrödinger–Poisson and classical Poisson–Boltzmann densities deep below threshold. It also asserts an ideal slope for flat, tilted and doped films under a common gate sweep, and for the integrated channel current. Further assertions cover the thick-film law, the first-order slope correction at finite density, and the dependence on the charge centroid when one gate is swept alone. For a 5 nm film at 300 K the output shows a shift of 35.6 mV and a deep swing of 59.5 mV/decade with or without confinement. With the top gate swept alone around 0.4 V and the bottom gate held at zero, the swing is 89.8 mV/decade classically and 105.6 mV/decade with confinement. The program also sizes neglected effects; oxide penetration lowers the shift to 27.8 mV, and in a 20 nm channel the swing estimated from the potential at mid-channel and mid-film rises by about 10%, though the swing of the current can differ from this.

## Program and output

```python
"""
Result under test: in a long undoped double-gate film with equal gates driven
together and little mobile charge, confinement moves ln N(V) by a constant voltage
  shift = -kT ln( sum_v w_v F(t/lam_v) ),  F(x) = sum_n exp(-pi n^2/(4 x^2))/x,
and leaves the subthreshold swing at ln(10) kT/e.
Symbols: N electron sheet density, V gate voltage from flat band, t film
thickness, lam_v = sqrt(2 pi hbar^2/(m_z kT)) thermal length of valley v,
w_v share of the valleys, m_z mass across the film, m_d in-plane density mass.
Internal units: nm, eV, V, elementary charge. Sheet density in nm^-2.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, cumulative_trapezoid, trapezoid
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq

KB = sc.k / sc.e
C_KIN = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/(2 m_e), eV nm^2
EPS0 = sc.epsilon_0 / sc.e * 1e-9                    # e/(V nm)
PER_CM2 = 1e14                                       # nm^-2 -> cm^-2

# Round model parameters
TEMP, THICK, T_OX = 300.0, 5.0, 1.0
K_FILM, K_OX = 11.7, 3.9
M_LONG, M_TRANS = 0.9, 0.2
EDGE = 0.55                   # band edge above Fermi level at flat band, eV
N_TH = 1e11 / PER_CM2         # density that defines threshold
V_LOW = 0.25                  # a gate voltage deep below threshold
kT = KB * TEMP
EPS_F, C_OX = K_FILM * EPS0, K_OX * EPS0 / T_OX
# ladders: (number of valleys, m_z, m_d)
LADDERS = [(2, M_LONG, M_TRANS), (4, M_TRANS, np.sqrt(M_LONG * M_TRANS))]
VALLEYS = [(g, mz) for g, mz, md in LADDERS]


def thermal_length(mz, temp=TEMP):
    return np.sqrt(4 * np.pi * C_KIN / (mz * KB * temp))


def density_ratio(x):
    n = np.arange(1, 401)
    return np.sum(np.exp(-np.pi * n**2 / (4 * x**2))) / x


def confinement_shift(thick, temp=TEMP, valleys=VALLEYS):
    total = sum(g for g, mz in valleys)
    ratio = sum(g / total * density_ratio(thick / thermal_length(mz, temp))
                for g, mz in valleys)
    return -KB * temp * np.log(ratio)


# Bulk band density from momentum-space integrals
def momentum_factor(m):
    return quad(lambda k: np.exp(-C_KIN * k * k / (m * kT)),
                -np.inf, np.inf)[0] / (2 * np.pi)


BULK_DENSITY = 6 * 2 * momentum_factor(M_LONG) * momentum_factor(M_TRANS)**2

# Film grid and Poisson operator with the two oxides as boundary capacitors
CELLS = 160
H = THICK / CELLS
Z = np.linspace(0, THICK, CELLS + 1)
WEIGHT = np.full(CELLS + 1, H)
WEIGHT[[0, -1]] = H / 2
stiff = np.zeros((CELLS + 1, CELLS + 1))
for i in range(CELLS):
    stiff[i:i + 2, i:i + 2] += EPS_F / H * np.array([[1, -1], [-1, 1]])
stiff[0, 0] += C_OX
stiff[-1, -1] += C_OX
GREEN = np.linalg.inv(stiff)


def subband_density(level, g, md, fermi=True):
    filling = np.log1p(np.exp(-level / kT)) if fermi else np.exp(-level / kT)
    return g * md * kT / (2 * np.pi * C_KIN) * filling


def electrons(psi, model, channel_v):
    """Electrons per node for a given film potential."""
    edge = EDGE + channel_v - psi
    if model == "classical":
        return BULK_DENSITY * np.exp(-edge / kT) * WEIGHT
    charge = np.zeros_like(psi)
    for g, mz, md in LADDERS:
        hop = C_KIN / (mz * H * H)
        levels, waves = eigh_tridiagonal(
            2 * hop + edge[1:-1], np.full(CELLS - 2, -hop),
            select="i", select_range=(0, 9))
        filled = subband_density(levels, g, md, model == "fermi")
        charge[1:-1] += waves**2 @ filled
    return charge


def film_charge(v_top, v_bot, model, doping=0.0, channel_v=0.0):
    """Self-consistent electrons per node; models: fermi, boltzmann, classical."""
    source = -doping * WEIGHT
    source[0] += C_OX * v_top
    source[-1] += C_OX * v_bot
    empty = GREEN @ source
    psi = empty.copy()
    for _ in range(80):
        charge = electrons(psi, model, channel_v)
        new = empty - GREEN @ charge
        change = np.max(np.abs(new - psi))
        psi = new
        if change < 1e-10:
            return charge
    raise RuntimeError("film potential did not converge")


def log_slope(model, v_top, v_bot, both=True, doping=0.0, step=0.002):
    """kT d ln N / dV by central difference; equals 1 for the ideal swing."""
    logs = [np.log(film_charge(v_top + s, v_bot + s * both, model, doping).sum())
            for s in (-step, step)]
    return kT * (logs[1] - logs[0]) / (2 * step)


def gate_for_density(model, target):
    v = 0.38
    for _ in range(60):
        move = kT * np.log(target / film_charge(v, v, model).sum())
        v += move
        if abs(move) < 1e-8:
            return v
    raise RuntimeError("threshold not found")


IDEAL = 1e3 * np.log(10) * kT       # mV per decade

# Test: filling of one subband against its momentum integral
for level in (-0.02, 0.1):
    direct = quad(lambda k: 2 * k / (2 * np.pi)
                  / (1 + np.exp((C_KIN * k * k / M_TRANS + level) / kT)),
                  0, 3)[0]
    assert abs(subband_density(level, 1, M_TRANS) / direct - 1) < 1e-6

# Test: Poisson-summed form, bounds, and thick-film law
k_sum = np.arange(1, 60)
for x in (0.3, 0.5, 1.0, 2.0, 6.0):
    dual = 1 - 1 / (2 * x) + 2 * np.sum(np.exp(-4 * np.pi * k_sum**2 * x**2))
    assert abs(dual - density_ratio(x)) < 1e-10
    assert 0 < density_ratio(x) < 1
mean_lam = sum(g * thermal_length(mz) for g, mz in VALLEYS) / 6
thick_law = -kT * np.log(1 - mean_lam / (2 * 60.0))
assert abs(confinement_shift(60.0) / thick_law - 1) < 1e-8

# Test: shift deep below threshold from the two solvers
shift = confinement_shift(THICK)
n_quantum = film_charge(V_LOW, V_LOW, "fermi").sum()
n_classic = film_charge(V_LOW, V_LOW, "classical").sum()
assert abs(kT * np.log(n_classic / n_quantum) - shift) < 2e-5

# Test: ideal swing in flat, tilted and doped films under a common sweep
s_low_q = log_slope("fermi", V_LOW, V_LOW)
s_low_c = log_slope("classical", V_LOW, V_LOW)
V_TOP, V_BOT = 0.4, 0.0
s_tilt = log_slope("fermi", V_TOP, V_BOT)
DOPING = 5e18 * 1e-21
s_doped = log_slope("fermi", V_LOW, V_LOW, doping=DOPING)
for slope in (s_low_q, s_low_c, s_tilt, s_doped):
    assert abs(slope - 1) < 5e-4

# Test: one gate swept; slope equals density average of the Laplace response
response = ((T_OX / K_OX + (THICK - Z) / K_FILM)
            / (2 * T_OX / K_OX + THICK / K_FILM))
single, centroid = {}, {}
for model in ("fermi", "classical"):
    charge = film_charge(V_TOP, V_BOT, model)
    single[model] = log_slope(model, V_TOP, V_BOT, both=False)
    centroid[model] = charge @ Z / charge.sum()
    assert abs(single[model] - charge @ response / charge.sum()) < 1e-3
assert single["fermi"] < single["classical"] - 0.01
film_drop = (V_TOP - V_BOT) * (response[0] - response[-1])

# Test: channel current (integral of N over channel voltage) has the same slope
V_DRAIN = 0.05
nodes, gauss = np.polynomial.legendre.leggauss(6)


def channel_integral(v):
    return V_DRAIN / 2 * sum(
        w * film_charge(v, v, "fermi", channel_v=V_DRAIN * (p + 1) / 2).sum()
        for p, w in zip(nodes, gauss))


current_slope = kT * np.log(channel_integral(V_LOW + 0.002)
                            / channel_integral(V_LOW - 0.002)) / 0.004
assert abs(current_slope - 1) < 5e-4
drain_law = kT * n_quantum * (1 - np.exp(-V_DRAIN / kT))
assert abs(channel_integral(V_LOW) / drain_law - 1) < 1e-3

# Finite density: shape factor beta of the mobile charge in a flat film
u = np.linspace(0, 1, 4001)
profile = np.zeros_like(u)
for g, mz, md in LADDERS:
    for n in range(1, 13):
        level = C_KIN * (n * np.pi / THICK)**2 / mz
        profile += g * md * np.exp(-level / kT) * np.sin(n * np.pi * u)**2
profile /= trapezoid(profile, u)
enclosed = cumulative_trapezoid(profile, u, initial=0) - 0.5
beta = {"boltzmann": trapezoid(enclosed**2, u), "classical": 1 / 12}
v_th, s_th = {}, {}
for model in ("boltzmann", "classical", "fermi"):
    v_th[model] = gate_for_density(model, N_TH)
    s_th[model] = IDEAL / log_slope(model, v_th[model], v_th[model])
for model in ("boltzmann", "classical"):
    predicted = N_TH * (1 / (2 * C_OX) + beta[model] * THICK / EPS_F) / kT
    assert abs((s_th[model] / IDEAL - 1) / predicted - 1) < 0.05
shift_th = v_th["boltzmann"] - v_th["classical"]
extra = N_TH * (beta["boltzmann"] - beta["classical"]) * THICK / EPS_F
assert abs(shift_th - shift - extra) < 5e-5
assert beta["boltzmann"] > beta["classical"]

# Neglected: oxide penetration (barrier 3 eV, oxide mass 0.5), nonparabolicity
BARRIER, M_OXIDE, ALPHA = 3.0, 0.5, 0.5
ratio_soft = ratio_kane = 0.0
for g, mz in VALLEYS:
    x = THICK / thermal_length(mz)
    for n in range(1, 7):
        def matching(k):
            decay = np.sqrt(M_OXIDE * (BARRIER - C_KIN * k * k / mz) / C_KIN)
            return (k * THICK - n * np.pi
                    + 2 * np.arctan(k * M_OXIDE / (mz * decay)))
        k_soft = brentq(matching, 1e-6, n * np.pi / THICK)
        ratio_soft += g / 6 * np.exp(-C_KIN * k_soft**2 / mz / kT) / x
        hard = C_KIN * (n * np.pi / THICK)**2 / mz
        bent = (np.sqrt(1 + 4 * ALPHA * hard) - 1) / (2 * ALPHA)
        ratio_kane += (g / 6 * np.exp(-bent / kT) / x
                       * (1 + 2 * ALPHA * (bent + kT)))
bulk_kane = (quad(lambda e: np.sqrt(e * (1 + ALPHA * kT * e))
                  * (1 + 2 * ALPHA * kT * e) * np.exp(-e), 0, 60)[0]
             / quad(lambda e: np.sqrt(e) * np.exp(-e), 0, 60)[0])
shift_soft = -kT * np.log(ratio_soft)
shift_kane = -kT * np.log(ratio_kane / bulk_kane)

# Neglected: other sidewall orientation, interface traps
m_side = 2 * M_LONG * M_TRANS / (M_LONG + M_TRANS)
shift_side = confinement_shift(THICK, valleys=[(4, m_side), (2, M_TRANS)])
TRAPS = 1e11 / PER_CM2
trap_excess = TRAPS / C_OX

# Neglected: finite channel length, from the Laplace modes of the gate stack
hs = 0.05
n_ox, n_film = round(T_OX / hs), round(THICK / hs)
kap = np.array([K_OX] * n_ox + [K_FILM] * n_film + [K_OX] * n_ox)
lap = (np.diag((kap[:-1] + kap[1:]) / hs)
       - np.diag(kap[1:-1] / hs, 1) - np.diag(kap[1:-1] / hs, -1))
mass = hs * (kap[:-1] + kap[1:]) / 2
k_sq, modes = eigh(lap, np.diag(mass))
k_modes = np.sqrt(k_sq)
k_exact = brentq(lambda k: K_FILM * np.tan(k * THICK / 2) * np.tan(k * T_OX)
                 - K_OX, 1e-3, 0.999 * np.pi / THICK)
assert abs(k_modes[0] / k_exact - 1) < 2e-3
middle = len(mass) // 2


def length_excess(length):
    """Relative rise of the swing at mid-channel, mid-film."""
    loss = np.sum((modes.T @ mass) * modes[middle]
                  / np.cosh(k_modes * length / 2))
    return loss / (1 - loss)


# Neglected: source-drain tunnelling through a flat barrier
e_low = C_KIN * (np.pi / THICK)**2 / M_LONG
e_high = C_KIN * (np.pi / THICK)**2 / M_TRANS
top = EDGE - V_LOW + e_low
decay_sd = np.sqrt(M_TRANS * top / C_KIN)
cross_length = top / kT / (2 * decay_sd)


def show(label, value, unit, form=".2f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("temperature", TEMP, "K", ".0f")
show("thermal energy kT", kT, "eV", ".5f")
show("film thickness", THICK, "nm", ".1f")
show("oxide thickness", T_OX, "nm", ".1f")
show("relative permittivity, film", K_FILM, "", ".1f")
show("relative permittivity, oxide", K_OX, "", ".1f")
show("long and short valley mass", M_LONG, f"and {M_TRANS} m_e", ".1f")
show("band edge above Fermi level, flat band", EDGE, "eV")
show("threshold density", N_TH * PER_CM2, "cm^-2", ".1e")
show("thermal length, heavy ladder", thermal_length(M_LONG), "nm")
show("thermal length, light ladder", thermal_length(M_TRANS), "nm")
show("lowest level, heavy ladder", e_low, "eV", ".4f")
show("lowest level, light ladder", e_high, "eV", ".4f")
show("F, heavy ladder", density_ratio(THICK / thermal_length(M_LONG)), "", ".4f")
show("F, light ladder", density_ratio(THICK / thermal_length(M_TRANS)), "", ".4f")
show("threshold shift, formula", 1e3 * shift, f"mV = {shift:.4f} eV per electron")
for thick in (3.0, 4.0, 8.0, 20.0):
    show(f"shift at {thick:.0f} nm film", 1e3 * confinement_shift(thick), "mV")
show("ideal swing", IDEAL, "mV/decade")
show("deep gate voltage", V_LOW, "V")
show("quantum density there", n_quantum * PER_CM2, "cm^-2", ".2e")
show("classical density there", n_classic * PER_CM2, "cm^-2", ".2e")
show("deep swing, quantum", IDEAL / s_low_q, "mV/decade", ".3f")
show("deep swing, classical", IDEAL / s_low_c, "mV/decade", ".3f")
show("deep swing from current", IDEAL / current_slope, "mV/decade", ".3f")
show("doping of doped test film", DOPING * 1e21, "cm^-3", ".1e")
show("deep swing, doped film", IDEAL / s_doped, "mV/decade", ".3f")
show("threshold, classical", v_th["classical"], "V", ".4f")
show("threshold, quantum Boltzmann", v_th["boltzmann"], "V", ".4f")
show("self-consistent shift at threshold", 1e3 * shift_th, "mV")
show("beta, classical", beta["classical"], "", ".4f")
show("beta, quantum", beta["boltzmann"], "", ".4f")
show("swing at threshold, classical", s_th["classical"], "mV/decade")
show("swing at threshold, quantum", s_th["boltzmann"], "mV/decade")
show("tilted film: top, bottom gate", V_TOP, f"V, {V_BOT:.2f} V")
show("potential drop across tilted film", film_drop, "V", ".3f")
show("tilted, both gates swept", IDEAL / s_tilt, "mV/decade", ".3f")
show("top gate only, classical", IDEAL / single["classical"], "mV/decade")
show("top gate only, quantum", IDEAL / single["fermi"], "mV/decade")
show("centroid from top, classical", centroid["classical"], "nm")
show("centroid from top, quantum", centroid["fermi"], "nm")
show("degenerate filling adds to threshold",
     1e3 * (v_th["fermi"] - v_th["boltzmann"]), "mV", ".3f")
show("shift with 3 eV barrier, oxide mass 0.5", 1e3 * shift_soft, "mV")
show("shift with nonparabolicity 0.5/eV", 1e3 * shift_kane, "mV")
show("shift for (110) sidewalls", 1e3 * shift_side, "mV")
show("swing rise, 1e11 traps/(eV cm^2) per face", 100 * trap_excess, "%")
show("electrostatic scale length", 1 / k_exact, "nm")
show("mid-channel potential swing rise, 100 nm channel", 100 * length_excess(100.0), "%", ".1e")
show("mid-channel potential swing rise, 20 nm channel", 100 * length_excess(20.0), "%")
show("source-drain barrier, deep", top, "eV", ".3f")
show("tunnelling matches thermal flow at", cross_length, "nm")
show("gate rise offsetting halved mobility, deep subthreshold", 1e3 * kT * np.log(2), "mV")
show("oxide field at threshold", 10 * N_TH / (2 * K_OX * EPS0), "MV/cm", ".3f")
show("shift at 400 K", 1e3 * confinement_shift(THICK, 400.0), "mV")
show("ideal swing at 400 K", 1e3 * np.log(10) * KB * 400.0, "mV/decade")
print("no test failed")
```

Output:

```
temperature: 300 K
thermal energy kT: 0.02585 eV
film thickness: 5.0 nm
oxide thickness: 1.0 nm
relative permittivity, film: 11.7
relative permittivity, oxide: 3.9
long and short valley mass: 0.9 and 0.2 m_e
band edge above Fermi level, flat band: 0.55 eV
threshold density: 1.0e+11 cm^-2
thermal length, heavy ladder: 4.54 nm
thermal length, light ladder: 9.62 nm
lowest level, heavy ladder: 0.0167 eV
lowest level, light ladder: 0.0752 eV
F, heavy ladder: 0.5464
F, light ladder: 0.1050
threshold shift, formula: 35.62 mV = 0.0356 eV per electron
shift at 3 nm film: 63.81 mV
shift at 4 nm film: 47.15 mV
shift at 8 nm film: 17.67 mV
shift at 20 nm film: 5.71 mV
ideal swing: 59.53 mV/decade
deep gate voltage: 0.25 V
quantum density there: 3.29e+07 cm^-2
classical density there: 1.30e+08 cm^-2
deep swing, quantum: 59.529 mV/decade
deep swing, classical: 59.535 mV/decade
deep swing from current: 59.528 mV/decade
doping of doped test film: 5.0e+18 cm^-3
deep swing, doped film: 59.527 mV/decade
threshold, classical: 0.4247 V
threshold, quantum Boltzmann: 0.4608 V
self-consistent shift at threshold: 36.07 mV
beta, classical: 0.0833
beta, quantum: 0.1408
swing at threshold, classical: 66.33 mV/decade
swing at threshold, quantum: 67.37 mV/decade
tilted film: top, bottom gate: 0.40 V, 0.00 V
potential drop across tilted film: 0.182 V
tilted, both gates swept: 59.527 mV/decade
top gate only, classical: 89.78 mV/decade
top gate only, quantum: 105.58 mV/decade
centroid from top, classical: 0.71 nm
centroid from top, quantum: 1.80 nm
degenerate filling adds to threshold: 0.126 mV
shift with 3 eV barrier, oxide mass 0.5: 27.81 mV
shift with nonparabolicity 0.5/eV: 34.17 mV
shift for (110) sidewalls: 40.93 mV
swing rise, 1e11 traps/(eV cm^2) per face: 0.46 %
electrostatic scale length: 3.15 nm
mid-channel potential swing rise, 100 nm channel: 2.9e-05 %
mid-channel potential swing rise, 20 nm channel: 10.44 %
source-drain barrier, deep: 0.317 eV
tunnelling matches thermal flow at: 4.75 nm
gate rise offsetting halved mobility, deep subthreshold: 17.92 mV
oxide field at threshold: 0.023 MV/cm
shift at 400 K: 38.43 mV
ideal swing at 400 K: 79.37 mV/decade
no test failed
```
